**Hydrogen as a removable substitute for nitrogen-vacancy donors in Mg-doped GaN**

The program solves charge neutrality at 1300 K for holes, electrons, Mg acceptors, H+ donors, Mg-H pairs and nitrogen vacancies V_N, with `ef` the Fermi level above the valence-band top. It asserts that the solution agrees with a direct free-energy minimisation at one low hydrogen pressure, and that the pairing law agrees with a canonical count of arrangements. Over a scan of pressures it asserts that more hydrogen raises `ef` and lowers the vacancy density at fixed nitrogen potential. Further assertions cover the hydrogen-rich limit, the pressure exponents, controls without pairing and with costly H+, and diffusion with traps. For the chosen round parameters, 1 bar of H2 lowers the vacancy density about a hundredfold. After the hydrogen is removed, the 300 K hole density in this model is 32 times that of hydrogen-free growth, whereas hydrogen that is dissociated but retained leaves very few holes. The factor of 32 depends strongly on two simplifications: the same acceptor energy of 0.2 eV is used for both layers, and Coulomb interactions between the charged defects are left out. If the nitrogen potential is tied to ammonia at fixed pressure, the output shows that extra hydrogen no longer suppresses the vacancies.

## Verification by program

```python
"""Hydrogen and native-donor compensation in Mg-doped GaN.

Result under test: at fixed Ga and N chemical potentials, cheap H+ donors
raise the Fermi level during growth and suppress nitrogen vacancies (V_N).
Removing the mobile hydrogen later gives more holes than hydrogen-free growth.

Symbols: ef = Fermi level above the valence-band top (eV); v3, v1 = densities
of V_N in charge states 3+ and 1+; h = free H+; pair = neutral Mg-H;
minus, neutral = ionized and neutral Mg; p, n = holes, electrons (cm^-3).
G_* = formation free energies at ef = 0 and growth temperature (eV).
All energies, masses and rates below are round model parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq, minimize
from scipy.special import gammaln

KB = sc.k / sc.e
T_GROW, T_ROOM, T_ANNEAL = 1300.0, 300.0, 1000.0
GAP_GROW, GAP_ROOM = 2.8, 3.4
SITES, MG = 4.4e22, 2.0e19
MASS_H, MASS_E = 1.5, 0.2
E_A, E_BIND, Z_PAIR = 0.20, 0.70, 4
G_V3, LEVEL_V, G_H = -0.20, 0.50, 0.10
G_V1 = G_V3 + 2 * LEVEL_V
KT = KB * T_GROW


def band_density(mass, temp):
    return 2 * (mass * sc.m_e * sc.k * temp
                / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6


def pair_constant(temp):
    return Z_PAIR / SITES * np.exp(E_BIND / (KB * temp))


NV, NC = band_density(MASS_H, T_GROW), band_density(MASS_E, T_GROW)
NV_ROOM, NC_ROOM = band_density(MASS_H, T_ROOM), band_density(MASS_E, T_ROOM)


def growth(bar, mg_activity=None, pairing=True, g_h=G_H, vac_factor=1.0):
    """Neutral equilibrium at growth; bar = H2 pressure in bar."""
    def species(ef):
        s = {"ef": ef}
        s["p"] = NV * np.exp(-ef / KT)
        s["n"] = NC * np.exp((ef - GAP_GROW) / KT)
        s["v3"] = vac_factor * SITES * np.exp(-(G_V3 + 3 * ef) / KT)
        s["v1"] = vac_factor * SITES * np.exp(-(G_V1 + ef) / KT)
        s["h"] = SITES * np.sqrt(bar) * np.exp(-(g_h + ef) / KT)
        r_neutral = 4 * np.exp((E_A - ef) / KT)
        r_pair = pair_constant(T_GROW) * s["h"] if pairing else 0.0
        if mg_activity is None:
            s["minus"] = MG / (1 + r_neutral + r_pair)
        else:
            s["minus"] = mg_activity * np.exp(ef / KT)
        s["neutral"] = r_neutral * s["minus"]
        s["pair"] = r_pair * s["minus"]
        s["vac"] = s["v3"] + s["v1"]
        s["mg"] = s["minus"] + s["neutral"] + s["pair"]
        return s

    def charge(ef):
        s = species(ef)
        return s["p"] + s["h"] + 3*s["v3"] + s["v1"] - s["n"] - s["minus"]
    return species(brentq(charge, 0.0, GAP_GROW, xtol=1e-13))


def room_holes(vac, h_total, bound=True):
    """Hole density at 300 K with frozen vacancies and fixed hydrogen."""
    kt = KB * T_ROOM
    k_pair = pair_constant(T_ROOM) if bound else 0.0

    def charge(ef):
        g = 1 + 4 * np.exp((E_A - ef) / kt)
        b = g + k_pair * (MG - h_total)
        h = 2 * g * h_total / (b + np.sqrt(b*b + 4*k_pair*g*h_total))
        minus = MG / (g + k_pair * h)
        w = np.exp(2 * (ef - LEVEL_V) / kt)
        p = NV_ROOM * np.exp(-ef / kt)
        n = NC_ROOM * np.exp((ef - GAP_ROOM) / kt)
        return p + h + vac * (3 + w) / (1 + w) - n - minus
    return NV_ROOM * np.exp(-brentq(charge, 0, GAP_ROOM, xtol=1e-14) / kt)


dry, wet = growth(0.0), growth(1.0)

# Test: direct minimisation of the free energy, no Fermi level put in.
# Densities are in units of the Mg density, energies in units of kT.
TEST_BAR = 1e-4


def free_energy(logs):
    v3, v1, p, h, pair = np.exp(logs)
    minus = 3 * v3 + v1 + p + h          # neutrality; electrons negligible
    neutral = 1 - minus - pair
    if neutral <= 0:
        return np.inf
    ln_a = 0.5 * np.log(TEST_BAR)
    terms = [(v3, G_V3 / KT, SITES / MG), (v1, G_V1 / KT, SITES / MG),
             (p, 0.0, NV / MG), (h, G_H / KT - ln_a, SITES / MG),
             (minus, 0.0, 1.0), (neutral, -E_A / KT - np.log(4), 1.0),
             (pair, (G_H - E_BIND) / KT - np.log(Z_PAIR) - ln_a, 1.0)]
    return sum(c * (g + np.log(c / ref) - 1) for c, g, ref in terms)


point = np.log(np.full(5, 0.05))
for _ in range(8):
    point = minimize(free_energy, point, method="Nelder-Mead",
                     options=dict(xatol=1e-9, fatol=1e-15, maxiter=4000,
                                  maxfev=8000, adaptive=True)).x
mid = growth(TEST_BAR)
solved = np.array([mid[k] for k in ("v3", "v1", "p", "h", "pair")])
min_error = np.max(np.abs(np.exp(point) * MG / solved - 1))
assert min_error < 1e-3, min_error
assert mid["n"] < 1e-4 * mid["p"]

# Test: mass action for pairs against a canonical count of arrangements.
n_mg, n_h = 2000, 1900
n_site = n_mg * SITES / MG
b = np.arange(n_h + 1)


def log_choose(total, chosen):
    return gammaln(total+1) - gammaln(chosen+1) - gammaln(total-chosen+1)


log_w = (log_choose(n_mg, b) + log_choose(n_site, n_h - b)
         + b * (np.log(Z_PAIR) + E_BIND / KT))
weight = np.exp(log_w - log_w.max())
count_bound = np.sum(b * weight) / np.sum(weight)
k_count = pair_constant(T_GROW) * SITES / n_site
law_bound = brentq(lambda x: x - k_count*(n_mg-x)*(n_h-x), 0, n_h)
pair_error = abs(count_bound / law_bound - 1)
assert pair_error < 1e-2, pair_error

# Test: more hydrogen always raises ef and lowers the vacancy density.
scan = [growth(x) for x in np.r_[0.0, np.logspace(-8, 1, 40)]]
assert np.all(np.diff([s["ef"] for s in scan]) > 0)
assert np.all(np.diff([s["vac"] for s in scan]) < 0)

# Test: closed hydrogen-rich limit against the full solution.
k_grow = pair_constant(T_GROW)
h_limit = (np.sqrt(1 + 4 * k_grow * MG) - 1) / (2 * k_grow)
ef_limit = KT * np.log(SITES / h_limit) - G_H
assert abs(ef_limit - wet["ef"]) < 0.005   # holes and neutral Mg left out

# Test: pressure exponents, for a fixed and for an ammonia-tied N potential.
wet2, tied2 = growth(2.0), growth(2.0, vac_factor=2.0**1.5)


def slope(a, c, key):
    return np.log(c[key] / a[key]) / np.log(2)


slopes = [slope(wet, wet2, "v3"), slope(wet, wet2, "v1"),
          slope(wet, tied2, "v3"), slope(wet, tied2, "v1")]
assert np.allclose(slopes, [-1.5, -0.5, 0.0, 1.0], atol=0.06), slopes

# Controls: no pairing; costly hydrogen; fixed Mg chemical potential.
unpaired = growth(1.0, pairing=False)
costly = growth(1.0, g_h=1.5)
activity = dry["minus"] * np.exp(-dry["ef"] / KT)
open_mg = growth(1.0, mg_activity=activity)
assert unpaired["vac"] < 0.1 * dry["vac"]
assert costly["vac"] > 0.99 * dry["vac"]
assert open_mg["mg"] > dry["mg"] and open_mg["vac"] < dry["vac"]

# Room temperature: three fates of the incorporated hydrogen.
h_total = wet["h"] + wet["pair"]
p_dry = room_holes(dry["vac"], 0.0)
p_bound = room_holes(wet["vac"], h_total)
p_loose = room_holes(wet["vac"], h_total, bound=False)
p_active = room_holes(wet["vac"], 0.0)
assert p_loose < p_bound < p_active and p_dry < p_active
k_acc = NV_ROOM / 4 * np.exp(-E_A / (KB * T_ROOM))
for vac, holes in ((dry["vac"], p_dry), (wet["vac"], p_active)):
    nd = 3 * vac
    root = (-(nd + k_acc) + np.sqrt((nd + k_acc)**2
                                    + 4 * k_acc * (MG - nd))) / 2
    assert abs(root / holes - 1) < 1e-3

# Test: diffusion with traps from a master equation on a line of sites.
m, hop, catch, release, time = 201, 1.0, 6.0, 1.0, 200.0
walk = hop * (np.eye(m, k=1) + np.eye(m, k=-1))
walk -= np.diag(walk.sum(axis=0))
eye = np.eye(m)
rates = np.block([[walk - catch * eye, release * eye],
                  [catch * eye, -release * eye]])
start = np.zeros(2 * m)
free_part = release / (catch + release)
start[m // 2], start[m + m // 2] = free_part, 1 - free_part
final = expm(rates * time) @ start
x2 = (np.arange(m) - m // 2)**2
msd = x2 @ (final[:m] + final[m:])
assert abs(msd / (2 * hop * time / (1 + catch / release)) - 1) < 1e-6

JUMP_CM, ATTEMPT, M_H, M_V = 3.2e-8, 1e13, 0.8, 2.6
T_HOLD = 600.0


def reach_um(barrier, temp, seconds, trap=0.0):
    d = JUMP_CM**2 * ATTEMPT / 6 * np.exp(-barrier / (KB*temp)) / (1 + trap)
    return np.sqrt(2 * d * seconds) * 1e4


trap = pair_constant(T_ANNEAL) * MG
reach_h = reach_um(M_H, T_ANNEAL, T_HOLD, trap)
reach_v = reach_um(M_V, T_ANNEAL, T_HOLD)
reach_v_grow = reach_um(M_V, T_GROW, 1800.0)
assert reach_h > 0.5 > 10 * reach_v        # compared with a 0.5 um layer

print(f"T growth, anneal, room: {T_GROW:.0f}, {T_ANNEAL:.0f}, {T_ROOM:.0f} K")
print(f"kT at growth: {KT:.4f} eV; gaps {GAP_GROW}, {GAP_ROOM} eV")
print(f"site density {SITES:.1e}, Mg density {MG:.1e} cm^-3")
print(f"hole mass {MASS_H}, electron mass {MASS_E} (free-electron masses)")
print(f"Nv growth {NV:.3e}, Nv room {NV_ROOM:.3e} cm^-3")
print(f"E_A {E_A}, pair binding {E_BIND} eV, pair sites {Z_PAIR}")
print(f"G V3+ {G_V3}, G V+ {G_V1:.1f}, G H+ at 1 bar {G_H} eV")
print(f"V_N 3+/+ level: {LEVEL_V} eV")
print(f"pair constant K at growth: {k_grow:.3e} cm^3; K*Mg {k_grow*MG:.3f}")
for name, s in (("no H2", dry), ("1 bar H2", wet)):
    print(f"[{name}] Fermi level {s['ef']:.4f} eV")
    print(f"[{name}] V3+ {s['v3']:.3e}, V+ {s['v1']:.3e} cm^-3")
    print(f"[{name}] all V_N {s['vac']:.3e}, holes {s['p']:.3e} cm^-3")
    print(f"[{name}] Mg- {s['minus']:.3e}, Mg0 {s['neutral']:.3e} cm^-3")
    print(f"[{name}] H+ {s['h']:.3e}, Mg-H {s['pair']:.3e} cm^-3")
print(f"Fermi-level rise: {wet['ef'] - dry['ef']:.4f} eV")
print(f"reduction factors: V3+ {dry['v3']/wet['v3']:.3e}, "
      f"V+ {dry['v1']/wet['v1']:.2f}, all V_N {dry['vac']/wet['vac']:.1f}")
for bar in (1e-6, 1e-4, 1e-2):
    s = growth(bar)
    print(f"H2 {bar:.0e} bar: E_F {s['ef']:.4f} eV, V_N {s['vac']:.3e} cm^-3")
print(f"H-rich limit: H+ {h_limit:.3e} cm^-3, E_F {ef_limit:.4f} eV")
print(f"exponents, fixed N potential: V3+ {slopes[0]:.3f}, V+ {slopes[1]:.3f}")
print(f"exponents, NH3-tied: V3+ {slopes[2]:.3f}, V+ {slopes[3]:.3f}")
print(f"no pairing: E_F {unpaired['ef']:.4f} eV, V_N {unpaired['vac']:.3e} cm^-3")
print(f"costly H+ (G 1.5 eV): V_N relative to no H2 {costly['vac']/dry['vac']:.5f}")
print(f"fixed Mg potential, 1 bar: E_F {open_mg['ef']:.4f} eV")
print(f"  total Mg {open_mg['mg']:.3e}, V_N {open_mg['vac']:.3e} cm^-3")
print(f"total H after growth {h_total:.3e} cm^-3, H/Mg {h_total/MG:.4f}")
print(f"donor charge 3*V_N: no H2 {3*dry['vac']:.3e}, "
      f"1 bar {3*wet['vac']:.3e} cm^-3")
print(f"acceptor constant at 300 K: {k_acc:.3e} cm^-3")
print(f"300 K holes, grown without H2: {p_dry:.3e} cm^-3")
print(f"300 K holes, H bound to Mg: {p_bound:.3e} cm^-3")
print(f"300 K holes, H dissociated but retained: {p_loose:.3e} cm^-3")
print(f"300 K holes, H removed: {p_active:.3e} cm^-3")
print(f"hole gain over H-free growth: {p_active/p_dry:.1f}")
print(f"jump {JUMP_CM*1e7:.2f} nm, attempt rate {ATTEMPT:.0e} s^-1")
print(f"barriers: H+ {M_H}, V_N {M_V} eV; trap factor {1+trap:.2f}")
print(f"anneal {T_HOLD:.0f} s: H reach {reach_h:.1f}, V_N reach {reach_v:.4f} um")
print(f"growth 1800 s: V_N reach {reach_v_grow:.3f} um")
print(f"minimisation error {min_error:.1e}, pair-count error {pair_error:.1e}")
print("success")
```

Running it gives:

```
T growth, anneal, room: 1300, 1000, 300 K
kT at growth: 0.1120 eV; gaps 2.8, 3.4 eV
site density 4.4e+22, Mg density 2.0e+19 cm^-3
hole mass 1.5, electron mass 0.2 (free-electron masses)
Nv growth 4.159e+20, Nv room 4.610e+19 cm^-3
E_A 0.2, pair binding 0.7 eV, pair sites 4
G V3+ -0.2, G V+ 0.8, G H+ at 1 bar 0.1 eV
V_N 3+/+ level: 0.5 eV
pair constant K at growth: 4.703e-20 cm^3; K*Mg 0.941
[no H2] Fermi level 0.4448 eV
[no H2] V3+ 1.763e+18, V+ 6.574e+17 cm^-3
[no H2] all V_N 2.420e+18, holes 7.848e+18 cm^-3
[no H2] Mg- 1.379e+19, Mg0 6.207e+18 cm^-3
[no H2] H+ 0.000e+00, Mg-H 0.000e+00 cm^-3
[1 bar H2] Fermi level 0.8171 eV
[1 bar H2] V3+ 8.245e+13, V+ 2.369e+16 cm^-3
[1 bar H2] all V_N 2.377e+16, holes 2.828e+17 cm^-3
[1 bar H2] Mg- 1.256e+19, Mg0 2.036e+17 cm^-3
[1 bar H2] H+ 1.225e+19, Mg-H 7.237e+18 cm^-3
Fermi-level rise: 0.3723 eV
reduction factors: V3+ 2.138e+04, V+ 27.75, all V_N 101.8
H2 1e-06 bar: E_F 0.4467 eV, V_N 2.320e+18 cm^-3
H2 1e-04 bar: E_F 0.4639 eV, V_N 1.611e+18 cm^-3
H2 1e-02 bar: E_F 0.5829 eV, V_N 2.353e+17 cm^-3
H-rich limit: H+ 1.257e+19 cm^-3, E_F 0.8142 eV
exponents, fixed N potential: V3+ -1.468, V+ -0.489
exponents, NH3-tied: V3+ 0.024, V+ 1.008
no pairing: E_F 0.7677 eV, V_N 3.710e+16 cm^-3
costly H+ (G 1.5 eV): V_N relative to no H2 0.99984
fixed Mg potential, 1 bar: E_F 0.6257 eV
  total Mg 2.961e+20, V_N 1.446e+17 cm^-3
total H after growth 1.949e+19 cm^-3, H/Mg 0.9745
donor charge 3*V_N: no H2 7.260e+18, 1 bar 7.131e+16 cm^-3
acceptor constant at 300 K: 5.033e+15 cm^-3
300 K holes, grown without H2: 8.814e+15 cm^-3
300 K holes, H bound to Mg: 2.238e+16 cm^-3
300 K holes, H dissociated but retained: 1.129e+14 cm^-3
300 K holes, H removed: 2.808e+17 cm^-3
hole gain over H-free growth: 31.9
jump 0.32 nm, attempt rate 1e+13 s^-1
barriers: H+ 0.8, V_N 2.6 eV; trap factor 7.13
anneal 600 s: H reach 51.7, V_N reach 0.0040 um
growth 1800 s: V_N reach 0.226 um
minimisation error 1.9e-08, pair-count error 2.3e-04
success
```
